Student: I want the largest tension that a ball produces on the surface of a glass carrier. But the ball pushes. Where would a tension come from?

Lecturer: From the sideways motion of the surface. We will calculate that motion, differentiate it to get strains, and use Hooke's law. First the premises.

(1) The carrier is a homogeneous, isotropic, linear elastic half-space z ≥ 0, with Young's modulus E, Poisson's ratio ν in the range 0 ≤ ν < 1/2, and shear modulus G = E/[2(1+ν)].
(2) The ball has radius R and elastic constants E_s and ν_s. The contact radius a is much smaller than R, so the ball's profile near the contact is r²/(2R), and the ball's surface responds to pressure like that of a half-space.
(3) Strains are small, and the contact condition is written at the undeformed radius r.
(4) There is no friction and no adhesion. The surfaces exchange a pressure p ≥ 0 and no shear.
(5) The total force is F, along the axis of symmetry. Tensile stress counts as positive.

Student: And what do you take as known about the half-space?

Lecturer: Boussinesq's solution for a normal point force P on an otherwise free surface. At distance d from the force, the surface moves into the solid by

w = (1−ν²)P/(πE d),

and moves in the plane, toward the force, by

(1−2ν)P/(4πG d).

That inward motion answers your first question. Its size falls with distance, so a material point nearer the force moves inward further than one behind it, and a radial line between them is stretched.

Student: A ball isn't a point force. What is the pressure?

Lecturer: Try

p(r) = p₀ √(1 − r²/a²) for r ≤ a, and p = 0 outside.

Its total is F = ∫₀ᵃ 2πr p dr = (2/3)πa²p₀, so p₀ = 3F/(2πa²).

Student: That looks like a guess. Why should I accept it?

Lecturer: We test it against the contact conditions, then show that they admit one pressure. The same pressure acts on both bodies. Adding their normal surface displacements, each counted into its own body, gives

w(r) = (1/(πE*)) ∫ p dA/d, with 1/E* = (1−ν_s²)/E_s + (1−ν²)/E.

Take a field point at r < a and use polar coordinates d and φ centred on it, with φ measured from the line to the contact centre. Then dA/d = dd dφ, so the factor 1/d disappears. Each straight line through the field point cuts the contact circle in a chord. The chord passes the centre at distance r|sin φ|, so its half-length h obeys h² = a² − r² sin²φ. At distance s from the chord's midpoint, the pressure is (p₀/a)√(h² − s²). The integral along the chord is therefore the area of a half-disc:

∫ p ds = (p₀/a) · πh²/2.

A half-turn in φ covers every line once:

∫ p dA/d = (πp₀/(2a)) ∫ (a² − r² sin²φ) dφ, φ from −π/2 to π/2
= π²p₀(2a² − r²)/(4a).

Hence

w(r) = πp₀(2a² − r²)/(4aE*) for r ≤ a.

Student: And what should w be?

Lecturer: Let δ be the approach of the two bodies, measured far from the contact. The gap between the surfaces is

g(r) = r²/(2R) − δ + w(r).

Inside the contact g = 0, so w must equal δ − r²/(2R). Our w has this parabolic form. Matching the r² terms and the constants gives

p₀ = 2aE*/(πR) and δ = πap₀/(2E*) = a²/R.

Put this p₀ into F = (2/3)πa²p₀:

F = 4E*a³/(3R), or a³ = 3FR/(4E*).

Student: You checked the inside. Could the surfaces overlap just outside?

Lecturer: For r > a, lines with r|sin φ| > a miss the contact circle and contribute nothing. If we nevertheless kept the integrand a² − r² sin²φ over the full half-turn, we would get δ − r²/(2R) again. The lines that miss would have entered that integral with negative values. Leaving them out makes the true w larger than δ − r²/(2R), so g > 0. There is no overlap.

Student: Fine, it satisfies the conditions. Might another pressure satisfy them too?

Lecturer: Suppose p₁ and p₂ both do, with the same F, with gaps g₁ and g₂ and approaches δ₁ and δ₂. Set q = p₁ − p₂. By linearity, q produces the displacement

w₁ − w₂ = (δ₁ − δ₂) + (g₁ − g₂).

The integral ∫ q(w₁ − w₂) dA is twice the elastic energy that the load q would store in the two bodies, so it is positive unless q = 0. The constant δ₁ − δ₂ drops out because ∫ q dA = 0. Pressure and gap never coexist at one place, so p₁g₁ = p₂g₂ = 0, and what remains is

∫ (p₁ − p₂)(g₁ − g₂) dA = −∫ (p₁g₂ + p₂g₁) dA ≤ 0.

Both statements hold together if q = 0. The pressure is unique.

Student: Now the tension. Do we need another difficult integral for the sideways displacement?

Lecturer: No, a flux argument does it. The in-plane displacement from a point force is −(1−2ν)P/(4πG) times the vector field **d**/d², where **d** points from the force to the field point. In two dimensions this field has zero divergence away from its source, because

∂(x/d²)/∂x + ∂(y/d²)/∂y = 2/d² − 2(x² + y²)/d⁴ = 0.

Its outward flux through a circle centred on the source is 2πd · (1/d) = 2π. By the divergence theorem, a source inside any closed curve sends flux 2π through it, and a source outside sends zero net flux.

Now draw a circle of radius r about the contact centre. Let Q(r) = ∫₀ʳ 2πs p(s) ds be the load inside it. By symmetry the radial displacement u is the same all round the circle, so

2πr u = −[(1−2ν)/(4πG)] · 2πQ(r),
u(r) = −(1−2ν)Q(r)/(4πG r).

Student: So the load outside my circle has no effect on u there?

Lecturer: Its contributions cancel around the circle, by the zero-flux result. Next, the strains. Write m(r) = Q(r)/(2πr²), and use dQ/dr = 2πr p:

ε_θ = u/r = −(1−2ν)m/(2G),
ε_r = du/dr = −(1−2ν)(p − m)/(2G).

On the surface σ_z = −p. The shear stresses vanish there, by the absence of friction and by axial symmetry, so σ_r, σ_θ and σ_z are the principal stresses. Hooke's law reads

Eε_r = σ_r − ν(σ_θ − p),
Eε_θ = σ_θ − ν(σ_r − p).

Add the two equations, and insert ε_r + ε_θ = −(1−2ν)p/(2G) = −(1+ν)(1−2ν)p/E:

(1−ν)(σ_r + σ_θ) = −[(1+ν)(1−2ν) + 2ν]p = −(1−ν)(1+2ν)p,
σ_r + σ_θ = −(1+2ν)p.

Subtract them instead, and use E/(1+ν) = 2G:

σ_r − σ_θ = 2G(ε_r − ε_θ) = (1−2ν)(2m − p).

Half the sum of these results, and half their difference, give

σ_r = (1−2ν)m − p,
σ_θ = −(1−2ν)m − 2νp.

Student: There is my tension: the first term of σ_r. But under the ball the −p fights it.

Lecturer: Outside the contact nothing fights it. There p = 0 and Q = F, so

σ_r = (1−2ν)F/(2πr²) and σ_θ = −σ_r for r ≥ a.

The radial stress is tensile and falls as 1/r². Its largest value outside is at r = a.

Student: I'm not convinced that the edge wins overall. Just inside it, p is small, and m might be larger than at the edge.

Lecturer: m is indeed larger there, so we have to compare the two terms. Let t = √(1 − r²/a²), which runs from 1 at the centre to 0 at the edge. The load inside radius r is Q = F(1 − t³), and r² = a²(1 − t²). So

m = [F/(2πa²)] (1 − t³)/(1 − t²) = [F/(2πa²)] [1 + t²/(1+t)],
p = [F/(2πa²)] · 3t.

The radial stress inside the contact is then

σ_r = [F/(2πa²)] { (1−2ν)[1 + t²/(1+t)] − 3t }.

Differentiate the curly bracket with respect to t:

(1−2ν)[1 − 1/(1+t)²] − 3.

The square bracket is below 1, so the derivative is below (1−2ν) − 3 = −2(1+ν), which is negative. As t falls from 1 to 0, σ_r rises all the way from the centre to the edge. At the edge t = 0, and the inside formula gives the same value as the outside one.

Student: And the other two principal stresses?

Lecturer: σ_z = −p is never positive. Neither is σ_θ, since m and p are non-negative and 0 ≤ ν < 1/2. The greatest tensile stress anywhere on the carrier's surface is therefore radial and sits at r = a:

σ_max = (1−2ν)F/(2πa²) = (1−2ν)p₀/3, with a³ = 3FR/(4E*).

Student: The first form makes it look proportional to F.

Lecturer: The radius a grows with F as well. Eliminate it:

σ_max = [(1−2ν)/(2π)] · [4E*/(3R)]^(2/3) · F^(1/3).

Doubling the stress takes eight times the force. The Poisson's ratio in front is the carrier's. The ball's constants enter through E*.

Student: Then give me numbers for a sapphire ball on a glass carrier. Sapphire is a crystal, though, and premise (2) gives the ball two elastic constants.

Lecturer: We replace the ball by an isotropic one whose stiffness is the Voigt average, the average of the crystal's stiffness tensor over all orientations. Two sums of tensor components do not change under rotation, so averaging preserves them. With repeated indices summed, and with the trigonal symmetry of corundum, they are

C_iijj = 2C₁₁ + C₃₃ + 2C₁₂ + 4C₁₃,
C_ijij = 3C₁₁ − C₁₂ + C₃₃ + 4C₄₄.

For an isotropic solid with bulk modulus B and shear modulus G_s, the same sums are 9B and 3B + 10G_s. Hence

B = C_iijj/9 and G_s = (C_ijij − 3B)/10.

The compiled values are C₁₁ = 497.4 GPa (Zhong-Li Liu 2023), and C₁₂ = 162.8 GPa, C₁₃ = 116 GPa, C₃₃ = 500.9 GPa and C₄₄ = 146.8 GPa (Oses 2018). They give B = 254 GPa and G_s = 166 GPa. The isotropic relations

E_s = 9BG_s/(3B + G_s) and ν_s = (3B − 2G_s)/[2(3B + G_s)]

then yield E_s = 408 GPa and ν_s = 0.232.

Student: And the glass?

Lecturer: A model glass with an assumed Young's modulus E = 70 GPa and an assumed Poisson's ratio ν = 0.22. The stresses we get belong to this model. Let the ball have radius R = 1 mm and the force be F = 1 N. Step by step:

Combined modulus: E* = 62.8 GPa.
Contact radius: a = (3FR/(4E*))^(1/3) = 22.9 µm.
Peak pressure: p₀ = 3F/(2πa²) = 914 MPa.
Peak tension: σ_max = (1−2ν)F/(2πa²) = 171 MPa.

The contact radius is below one twentieth of R, in keeping with premise (2).

Student: How far inside the contact does the tension reach?

Lecturer: Set the curly bracket to zero. It decreases steadily with t, so it has a single root, at t = 0.192, which corresponds to r = 0.981 a. Between that radius and the edge, the radial stress climbs from zero to σ_max. At r = 2a it is back down to a quarter of the peak, 42.7 MPa. In this model the surface's greatest tension is the 171 MPa on the contact circle, directed radially.